# Thermal response time of a supported monolayer and its slower substrate: a numerical check

```python
"""
Thermal response of a supported monolayer (MoS2 on SiO2, sink below the oxide).
Result under test: the monolayer follows the oxide surface in tau0 = C/G, while
the oxide warms in t_ox = 4 d^2/(pi^2 D).  The oxide is the slower part when
d > (pi/2) sqrt(D tau0), and the larger part of the final rise when d > k/G.
C: areal heat capacity, G: interface conductance, d: oxide thickness,
k, c, D = k/c: oxide conductivity, volumetric heat capacity, diffusivity,
e = sqrt(k c): effusivity, beta = C G/e^2: small parameter, q: power per area.
All material inputs are rough typical values.
"""
import numpy as np
from scipy.constants import k as kB, e as charge
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta

# ---------------- inputs (SI units) ----------------
lattice = 0.316e-9
temperature = 300.0
mode_groups = [(3, 21e-3 * charge), (6, 48e-3 * charge)]  # count, energy
G = 15e6
k_ox, c_ox, d_ox = 1.4, 1.65e6, 300e-9
length, width, power = 5e-6, 10e-6, 5e-3
k_si, c_si = 148.0, 1.66e6
G_ox_si = 200e6
k_film, film_thickness = 40.0, 0.65e-9
t_internal = 5e-12
sound_speed_ox = 4000.0

D = k_ox / c_ox
effusivity = np.sqrt(k_ox * c_ox)
cell_area = np.sqrt(3) / 2 * lattice**2
q = power / (length * width)


# ---------------- areal heat capacity ----------------
def areal_heat_capacity(T):
    total = 0.0
    for count, energy in mode_groups:
        x = energy / (kB * T)
        total += count * x**2 * np.exp(x) / np.expm1(x)**2
    return total * kB / cell_area


def areal_energy_from_levels(T):
    levels = np.arange(400)
    total = 0.0
    for count, energy in mode_groups:
        weights = np.exp(-levels * energy / (kB * T))
        total += count * energy * np.sum(levels * weights) / np.sum(weights)
    return total / cell_area


C = areal_heat_capacity(temperature)
C_classical = 9 * kB / cell_area
C_levels = (areal_energy_from_levels(temperature + 0.1)
            - areal_energy_from_levels(temperature - 0.1)) / 0.2
assert abs(C_levels / C - 1) < 1e-5


# ---------------- finite-volume model ----------------
class LayerModel:
    """Monolayer node plus graded oxide cells, diagonalized once."""

    def __init__(self, thickness, conductance, cells=400, grading=4.0):
        u = np.linspace(0, 1, cells + 1)
        edges = thickness * np.expm1(grading * u) / np.expm1(grading)
        h = np.diff(edges)
        self.conductance = conductance
        self.caps = np.concatenate(([C], c_ox * h))
        links = np.concatenate((
            [1 / (1 / conductance + h[0] / (2 * k_ox))],
            2 * k_ox / (h[:-1] + h[1:]),
            [2 * k_ox / h[-1]]))
        self.first_link = links[0]
        diagonal = links.copy()
        diagonal[1:] += links[:-1]
        matrix = (np.diag(diagonal) - np.diag(links[:-1], 1)
                  - np.diag(links[:-1], -1))
        root = np.sqrt(self.caps)
        self.rates, self.vectors = np.linalg.eigh(
            matrix / np.outer(root, root))

    def slowest_time(self):
        return 1 / self.rates[0]

    def pulse(self, t):
        """Monolayer temperature after starting at 1 on a cold oxide."""
        return np.sum(self.vectors[0]**2 * np.exp(-self.rates * t))

    def step(self, t, flux):
        """Monolayer and oxide-surface rises under constant heating."""
        growth = -np.expm1(-self.rates * t) / self.rates
        nodes = self.vectors[:2] @ (growth * self.vectors[0])
        nodes = nodes * flux / np.sqrt(self.caps[:2] * self.caps[0])
        into_oxide = self.first_link * (nodes[0] - nodes[1])
        return nodes[0], nodes[0] - into_oxide / self.conductance


model = LayerModel(d_ox, G)

# ---------------- fast stage and its correction ----------------
tau0 = C / G
beta = C * G / effusivity**2
b = 2 / np.sqrt(np.pi) * quad(lambda w: (1 - w*w) * np.exp(w*w), 0, 1)[0]


def cooling_time(layer_model, tau):
    return brentq(lambda t: layer_model.pulse(t) - np.exp(-1),
                  0.3 * tau, 3 * tau, xtol=1e-18)


t_cool = cooling_time(model, tau0)
t_cool_formula = tau0 * (1 + b * np.sqrt(beta))
assert abs(t_cool - t_cool_formula) / tau0 < beta
weak = LayerModel(d_ox, G / 16)
t_cool_weak = cooling_time(weak, 16 * tau0)
assert abs(t_cool_weak / (16 * tau0) - 1 - b * np.sqrt(beta / 16)) < beta / 16

# ---------------- equal interface and oxide rises ----------------
t_cross = np.pi * effusivity**2 / (4 * G**2)


def rise_difference(t):
    film, surface = model.step(t, q)
    return surface - (film - surface)


t_cross_model = brentq(rise_difference, 0.2 * t_cross, 4 * t_cross, xtol=1e-16)
assert abs(t_cross_model / t_cross - 1) < 0.03  # film delay of order tau0/t

# ---------------- slow stage and thickness thresholds ----------------
t_ox = 4 * d_ox**2 / (np.pi**2 * D)
storage_ratio = C / (c_ox * d_ox)
t_slow = model.slowest_time()
assert abs(t_slow / (t_ox * (1 + 2 * storage_ratio)) - 1) < 3e-4

d_slower = np.pi / 2 * np.sqrt(D * tau0)
d_larger = k_ox / G
scan = []
for factor in (0.25, 1.0, 4.0):
    d = factor * d_slower
    scan.append((d, LayerModel(d, G).slowest_time(),
                 C * (1 / G + d / k_ox), 4 * d**2 / (np.pi**2 * D)))
assert abs(scan[0][1] / scan[0][2] - 1) < 0.01
assert abs(scan[2][1] / scan[2][3] - 1) < 0.05
assert 1.0 < scan[1][1] / tau0 < 2.0


# ---------------- heating curve ----------------
def early_rise(t):
    return (q / G * -np.expm1(-t / tau0)
            + 2 * q * np.sqrt(t / np.pi) / effusivity)


def late_rise(t):
    return q * (1 / G + d_ox / k_ox
                * (1 - 8 / np.pi**2 * np.exp(-t / t_ox)))


curve = []
for t, formula in ((0.1e-9, early_rise), (1e-9, early_rise),
                   (5e-9, early_rise), (40e-9, late_rise),
                   (200e-9, late_rise)):
    film, surface = model.step(t, q)
    curve.append((t, film, surface, formula(t)))
for row in curve[1:3]:
    assert abs(row[1] / row[3] - 1) < 0.03  # neglected delay, order tau0/t
for row in curve[3:]:
    assert abs(row[1] / row[3] - 1) < 0.01

# ---------------- sizes of neglected effects ----------------
R_total = 1 / G + d_ox / k_ox


def spreading_deficit(side):
    """Fractional drop of mean oxide rise under a uniformly heated strip."""
    du = 0.02
    u = (np.arange(200000) + 0.5) * du
    y = 2 * u * d_ox / side
    integrand = (np.sin(u) / u)**2 * (1 - np.tanh(y) / y)
    return 2 / np.pi * np.sum(integrand) * du


spread = 0.0
for side in (length, width):
    deficit = spreading_deficit(side)
    wide_strip = 14 * zeta(3) / np.pi**3 * d_ox / side
    assert abs(deficit / wide_strip - 1) < 0.01  # truncated integral tail
    spread += deficit
healing = np.sqrt(k_film * film_thickness * R_total)
contact_loss = np.tanh(length / (2 * healing)) * 2 * healing / length
area = length * width
R_si = np.sqrt(area) / (2 * k_si)
t_si = area * c_si / k_si
final_rise = q * R_total
C_change = areal_heat_capacity(temperature + final_rise) / C - 1
free_path = 3 * k_ox / (c_ox * sound_speed_ox)

# ---------------- printed results ----------------
print(f"Lattice constant: {lattice*1e9:.3f} nm; T = {temperature:.0f} K")
for count, energy in mode_groups:
    print(f"Vibrations: {count} at {energy/charge*1e3:.0f} meV")
print(f"Cell area: {cell_area*1e18:.4f} nm^2")
print(f"Areal heat capacity C: {C*1e3:.3f} mJ/(m^2 K)")
print(f"Classical limit of C: {C_classical*1e3:.3f} mJ/(m^2 K)")
print(f"Interface conductance G: {G/1e6:.0f} MW/(m^2 K)")
print(f"Oxide: k = {k_ox:.2f} W/(m K), c = {c_ox/1e6:.2f} MJ/(m^3 K)")
print(f"Oxide thickness d: {d_ox*1e9:.0f} nm")
print(f"Oxide diffusivity D: {D*1e6:.3f} mm^2/s")
print(f"Oxide effusivity e: {effusivity:.0f} W s^0.5/(m^2 K)")
print(f"Fast time tau0 = C/G: {tau0*1e12:.1f} ps")
print(f"beta: {beta:.5f}; sqrt(beta): {np.sqrt(beta):.4f}")
print(f"Surface/interface rise at tau0: {np.sqrt(4*beta/np.pi):.3f}")
print(f"G at which beta = 1: {effusivity**2/C/1e6:.0f} MW/(m^2 K)")
print(f"Cooling coefficient b: {b:.4f}")
print(f"1/e cooling time, formula: {t_cool_formula*1e12:.1f} ps")
print(f"1/e cooling time, model: {t_cool*1e12:.1f} ps")
print(f"Equal-rise time t_x, formula: {t_cross*1e9:.2f} ns")
print(f"Equal-rise time, model: {t_cross_model*1e9:.2f} ns")
print(f"Oxide diffusion time d^2/D: {d_ox**2/D*1e9:.1f} ns")
print(f"Oxide time t_ox: {t_ox*1e9:.2f} ns")
print(f"Slowest time, model: {t_slow*1e9:.2f} ns")
print(f"t_ox/tau0: {t_ox/tau0:.0f}; C/(c d): {storage_ratio:.5f}")
print(f"Oxide slower above d* = {d_slower*1e9:.1f} nm")
print(f"Oxide rise larger above k/G = {d_larger*1e9:.1f} nm")
print("Thickness nm | slowest, C(1/G+d/k), t_ox in ps")
for d, slow, series, oxide in scan:
    print(f"  {d*1e9:.1f} | {slow*1e12:.1f}, {series*1e12:.1f}, "
          f"{oxide*1e12:.1f}")
print(f"Channel: {length*1e6:.0f} um x {width*1e6:.0f} um, "
      f"{power*1e3:.0f} mW")
print(f"Power density q: {q*1e-9:.2f} mW/um^2")
print(f"Final interface rise q/G: {q/G:.2f} K")
print(f"Final oxide rise q d/k: {q*d_ox/k_ox:.2f} K")
print(f"Final total rise: {final_rise:.2f} K")
print("Time ns | film, oxide surface, film by formula in K")
for t, film, surface, formula_value in curve:
    print(f"  {t*1e9:.1f} | {film:.2f}, {surface:.2f}, {formula_value:.2f}")
for trial in (G / 3, 3 * G):
    print(f"G = {trial/1e6:.0f} MW/(m^2 K): tau0 = {C/trial*1e12:.1f} ps, "
          f"k/G = {k_ox/trial*1e9:.1f} nm")
print("Neglected effects:")
print(f"Sideways spreading lowers oxide rise by {spread*100:.1f} %")
print(f"Film k: {k_film:.0f} W/(m K), {film_thickness*1e9:.2f} nm thick")
print(f"Film healing length: {healing*1e9:.0f} nm")
print(f"Cold contacts lower mean rise by {contact_loss*100:.1f} %")
print(f"Silicon: k = {k_si:.0f} W/(m K), c = {c_si/1e6:.2f} MJ/(m^3 K)")
print(f"Silicon adds {R_si/R_total*100:.1f} % to rise, in ~{t_si*1e9:.0f} ns")
print(f"Oxide-silicon conductance: {G_ox_si/1e6:.0f} MW/(m^2 K)")
print(f"Oxide-silicon interface adds {1/(G_ox_si*R_total)*100:.1f} %")
print(f"C grows over the final rise by {C_change*100:.1f} %")
print(f"Internal equilibration: {t_internal*1e12:.0f} ps, "
      f"{t_internal/tau0*100:.1f} % of tau0")
print(f"Oxide sound speed: {sound_speed_ox:.0f} m/s")
print(f"Oxide phonon mean free path: {free_path*1e9:.2f} nm")
print(f"Diffusion length sqrt(D tau0): {np.sqrt(D*tau0)*1e9:.2f} nm")
print("all assertions hold")
```

Running it gives:

```
Lattice constant: 0.316 nm; T = 300 K
Vibrations: 3 at 21 meV
Vibrations: 6 at 48 meV
Cell area: 0.0865 nm^2
Areal heat capacity C: 1.178 mJ/(m^2 K)
Classical limit of C: 1.437 mJ/(m^2 K)
Interface conductance G: 15 MW/(m^2 K)
Oxide: k = 1.40 W/(m K), c = 1.65 MJ/(m^3 K)
Oxide thickness d: 300 nm
Oxide diffusivity D: 0.848 mm^2/s
Oxide effusivity e: 1520 W s^0.5/(m^2 K)
Fast time tau0 = C/G: 78.5 ps
beta: 0.00765; sqrt(beta): 0.0875
Surface/interface rise at tau0: 0.099
G at which beta = 1: 1961 MW/(m^2 K)
Cooling coefficient b: 0.9420
1/e cooling time, formula: 85.0 ps
1/e cooling time, model: 85.4 ps
Equal-rise time t_x, formula: 8.06 ns
Equal-rise time, model: 8.19 ns
Oxide diffusion time d^2/D: 106.1 ns
Oxide time t_ox: 42.99 ns
Slowest time, model: 43.19 ns
t_ox/tau0: 547; C/(c d): 0.00238
Oxide slower above d* = 12.8 nm
Oxide rise larger above k/G = 93.3 nm
Thickness nm | slowest, C(1/G+d/k), t_ox in ps
  3.2 | 81.4, 81.2, 4.9
  12.8 | 110.7, 89.3, 78.5
  51.3 | 1293.9, 121.7, 1256.4
Channel: 5 um x 10 um, 5 mW
Power density q: 0.10 mW/um^2
Final interface rise q/G: 6.67 K
Final oxide rise q d/k: 21.43 K
Final total rise: 28.10 K
Time ns | film, oxide surface, film by formula in K
  0.1 | 4.96, 0.38, 5.54
  1.0 | 8.77, 2.20, 9.01
  5.0 | 11.78, 5.16, 11.92
  40.0 | 21.17, 14.52, 21.25
  200.0 | 27.92, 21.26, 27.93
G = 5 MW/(m^2 K): tau0 = 235.6 ps, k/G = 280.0 nm
G = 45 MW/(m^2 K): tau0 = 26.2 ps, k/G = 31.1 nm
Neglected effects:
Sideways spreading lowers oxide rise by 4.9 %
Film k: 40 W/(m K), 0.65 nm thick
Film healing length: 85 nm
Cold contacts lower mean rise by 3.4 %
Silicon: k = 148 W/(m K), c = 1.66 MJ/(m^3 K)
Silicon adds 8.5 % to rise, in ~561 ns
Oxide-silicon conductance: 200 MW/(m^2 K)
Oxide-silicon interface adds 1.8 %
C grows over the final rise by 3.2 %
Internal equilibration: 5 ps, 6.4 % of tau0
Oxide sound speed: 4000 m/s
Oxide phonon mean free path: 0.64 nm
Diffusion length sqrt(D tau0): 8.16 nm
all assertions hold
```
